# Decay of supported-particle density under constant-kernel Smoluchowski aggregation

## Form fixed by dimensions and restart

Let $N(t)$ be the number of particles per unit area of a support, and let $N(0)=n_0$. The particles merge in pairs, with a kernel $K$ whose dimensions are area per time. If $n_0$, $K$ and $t$ are the only quantities that matter, they form one dimensionless group, $Kn_0t$, and

$$N(t)=n_0f(Kn_0t),\qquad f(0)=1 .$$

Suppose also that the present density alone determines the later density. The process can then be restarted at time $t$, with $N(t)$ in the role of $n_0$:

$$N(t+s)=N(t)\,f\big(KN(t)s\big).$$

Differentiating with respect to $s$ at $s=0$ gives

$$\frac{dN}{dt}=f'(0)\,KN^2\equiv-cKN^2 .$$

Dividing by $-N^2$ gives $d(1/N)/dt=cK$, so that $N=n_0/(1+cKn_0t)$. Dimensions and restart leave one number, $c$, to be found by counting pairs. The restart property itself needs justification, because the sizes of the particles might influence their future. For a kernel independent of size they do not, as the population balance below shows.

## Pair counting and the factor one half

The kernel is defined by this convention: on an area $A$, each distinct pair of particles merges at the rate $K/A$, whatever the two sizes. Merging is irreversible. For the present there is no nucleation, dissolution or desorption.

A surface with $M$ particles has $M(M-1)/2$ distinct pairs, and each merger lowers $M$ by one. The mean number therefore obeys

$$\frac{d\langle M\rangle}{dt}=-\frac{K}{2A}\langle M(M-1)\rangle .$$

Write $\langle M^2\rangle=\langle M\rangle^2+\mathrm{Var}(M)$ and $N=\langle M\rangle/A$. Division by $A$ gives

$$\frac{dN}{dt}=-\frac K2\left[N^2+\frac{\mathrm{Var}(M)}{A^2}-\frac NA\right].$$

If the variance is of the order of $\langle M\rangle$, the last two terms are smaller than the first by a factor of order $1/\langle M\rangle$. For many particles they drop out, which leaves the mean-field equation

$$\frac{dN}{dt}=-\frac K2N^2 .$$

Hence $c=1/2$. Integrating $d(1/N)/dt=K/2$ from $0$ to $t$,

$$\frac1N=\frac1{n_0}+\frac{Kt}{2},\qquad N(t)=\frac{n_0}{1+\tau},\qquad \tau=\frac{Kn_0t}{2}.$$

If a kernel $K'$ is instead defined by $dN/dt=-K'N^2$, then $K'=K/2$ and the denominator is $1+K'n_0t$. A value of $K$ must be used with the convention under which it was obtained.

For $\tau\ll1$, $N\simeq n_0(1-\tau)$. The density is halved at $\tau=1$, or $t_{1/2}=2/(Kn_0)$. For $\tau\gg1$, $N\simeq2/(Kt)$ and the initial density is forgotten. The ratio of this late form to the full result is $(1+\tau)/\tau$, so its error relative to the full result is $1/\tau$.

## Why the initial sizes do not matter

Let $n_k$ be the density of particles made of $k$ units of volume, so that $N=\sum_kn_k$. The population balance is

$$\frac{dn_k}{dt}=\frac K2\sum_{i+j=k}n_in_j-Kn_kN .$$

The sum runs over ordered values of $i$ and $j$. It counts each pair of unlike sizes twice, and the factor $1/2$ corrects this. For $i=j$ the density of pairs is $n_i^2/2$ when numbers are large, so the same factor is right. In the loss term, a particle of size $k$ meets all others at the rate $KN$.

Summing over $k$ removes the restriction on $i+j$, and the gain becomes $(K/2)\sum_{i,j}n_in_j=KN^2/2$. The loss sums to $KN^2$. Their difference is $-KN^2/2$, which contains no sizes. This justifies the restart for any initial size distribution.

Deposition onto existing particles can be included. If every particle gains units at the same rate $g$, the extra term is $g(n_{k-1}-n_k)$, with $n_0$ in this term replaced by zero because there are no particles of size zero. Its sum over $k$ vanishes, since each particle leaving one class enters the next. Growth thus leaves $N(t)$ unchanged, provided that $K$ does not depend on size and no new particles nucleate.

## Size distribution from equal particles

Now let all particles start with $k=1$ and let $g=0$. Define $G(z,t)=\sum_kn_kz^k$. Multiplying the population balance by $z^k$ and summing turns the convolution into a product:

$$\frac{\partial G}{\partial t}=\frac K2G^2-KNG .$$

Set $H=N-G$ and subtract this equation from that for $N$:

$$\frac{\partial H}{\partial t}=-\frac K2N^2-\frac K2G^2+KNG=-\frac K2H^2 .$$

This is the equation already solved, with the initial value $H(z,0)=n_0(1-z)$. Therefore

$$H=\frac{n_0(1-z)}{1+\tau(1-z)} .$$

With $G=N-H$ and a common denominator,

$$G=n_0\frac{1+\tau(1-z)-(1+\tau)(1-z)}{(1+\tau)(1+\tau-\tau z)}
=\frac{n_0z}{(1+\tau)(1+\tau-\tau z)},$$

because the numerator of the first fraction reduces to $z$. Taking $1+\tau$ out of the second bracket and expanding the geometric series gives

$$n_k=n_0\frac{\tau^{k-1}}{(1+\tau)^{k+1}},\qquad
\frac{n_k}{N}=\frac1{1+\tau}\left(\frac{\tau}{1+\tau}\right)^{k-1}.$$

Volume conservation requires $\sum_kkn_k=n_0$, so the mean size is $n_0/N=1+\tau$.

## Worked example: a hot hold without precursor

Take $n_0=5\times10^{11}\ \mathrm{cm^{-2}}$, $K=2\times10^{-15}\ \mathrm{cm^2/s}$ and $t=3600$ s. The islands start with a base diameter $d_0=1.5$ nm. Then

$$\tau=\tfrac12(2\times10^{-15})(5\times10^{11})(3600)=1.8,$$

$$N=\frac{5\times10^{11}}{2.8}=1.79\times10^{11}\ \mathrm{cm^{-2}}=1.79\times10^{-3}\ \mathrm{nm^{-2}} .$$

The halving time is 2000 s. The late form gives $2.78\times10^{11}\ \mathrm{cm^{-2}}$, which is 56% above the full result, in agreement with $1/\tau$. It should not be used here.

The population balance was integrated numerically for three cases: equal initial particles; initial sizes 1 to 5 in number shares 0.35, 0.10, 0.30, 0.05 and 0.20; and equal particles with deposition at a rate $g$ that gives five units, on average, to a particle present throughout the hold. All three gave $N/n_0=0.357143$, equal to $1/2.8$ at the printed precision.

For equal initial particles without growth, the mean final size is 2.8 initial volumes. Sizes 1, 2 and 3 make up 36%, 23% and 15% of the surviving particles. If islands keep their shape and volume is conserved, the base diameter scales as $k^{1/3}$ and the footprint as $k^{2/3}$. The mean diameter rises from 1.5 to 2.0 nm, while the covered fraction falls from 0.88% to 0.59%, because a merged island covers less area than its two parents together.

## Obtaining $K$ from counts

Two densities measured at times $t_1$ and $t_2$ give

$$K=\frac{2}{t_2-t_1}\left(\frac1{N_2}-\frac1{N_1}\right).$$

If $n_0$ is known and the final density has a small error $\delta N$, then $|\delta(1/N)|=|\delta N|/N^2$. The measured difference is $1/N-1/n_0=\tau/n_0$. Dividing the first by the second,

$$\left|\frac{\delta K}{K}\right|=\frac{1+\tau}{\tau}\left|\frac{\delta N}{N}\right| .$$

Early images are therefore poor sources of $K$: for small $\tau$ the density has hardly changed, and the factor is large.

The pair-merging process on an isolated patch can be solved without the mean-field closure. For 200 initial particles its mean is $N/n_0=0.3587$ at the end of the hold, 0.4% above the mean-field value. For 100 particles it is 0.3603, 0.9% above, so halving the number doubles the error. The standard deviation of the final count in the patch of 200 is 6.7% of its mean. At $\tau=1.8$ this becomes about 10% in $K$. These figures assume a fixed initial count and no exchange across the border of the patch; an image of part of a larger surface satisfies neither condition automatically.

## When the kernel depends on size

Let $K_{ij}=K(w_i+w_j)/2$, where $w_k$ is the mobility of size $k$ relative to an initial particle and $w_1=1$. The sum of diffusivities sets the relative motion of a pair; the geometry of capture is held fixed. Summing the population balance now gives

$$\frac{dN}{dt}=-\frac12\sum_{i,j}K_{ij}n_in_j=-\frac K2N\sum_kw_kn_k=-\frac K2\langle w\rangle N^2 ,$$

where $\langle w\rangle$ is the average over particles. The equation is no longer closed in $N$.

Two simple models give power laws. If friction is proportional to contact area, the diffusivity is inversely proportional to that area and $w_k=k^{-2/3}$. If the particle moves through independent random hops of its surface atoms, each hop shifts the centre of mass by an amount proportional to $1/k$, and the number of hopping atoms scales as $k^{2/3}$. The diffusivity scales as the hop rate times the squared shift, so $w_k=k^{2/3}k^{-2}=k^{-4/3}$.

With $K$, $n_0$ and $t$ unchanged, the final densities are $2.05\times10^{11}$ and $2.21\times10^{11}\ \mathrm{cm^{-2}}$. They lie 15% and 24% above the constant-kernel result. Growth now matters as well: with $w_k=k^{-2/3}$ and the same deposition rate $g$ per particle as in the worked example, the final density rises from $2.05\times10^{11}$ to $2.67\times10^{11}\ \mathrm{cm^{-2}}$. Larger particles move less and merge less often.

## When the kernel depends on diffusion

Consider one particle and the concentration $C(r)$ of partners around it. Let $D_r$ be the relative diffusivity, $a$ the contact distance, and $\Phi$ the steady rate of arrival. Flux conservation in two dimensions requires $2\pi rD_r\,dC/dr=\Phi$, so

$$C(r)=C(a)+\frac{\Phi}{2\pi D_r}\ln\frac ra .$$

Let merging at contact have the rate $\Phi=k_mC(a)$, and let $C=N$ at an outer distance $b$. Since $K=\Phi/N$,

$$\frac1K=\frac1{k_m}+\frac{\ln(b/a)}{2\pi D_r}.$$

If the first term dominates, merging is slow, the surface stays mixed and $K\simeq k_m$. It is constant if $k_m$ does not depend on size or time. If the second term dominates, $K$ depends on $b$, which has no fixed value on an extended surface: it follows the depleted zone or the particle spacing.

Both regimes were simulated with Brownian particles. In the slow-merging case, 3000 particles had a diffusivity of $3.2\ \mathrm{nm^2/s}$ and a fixed contact distance of 1.5 nm. In each step of 2 s, a touching pair merged with probability 0.057. This value makes the pair rate $K/A$: a well-mixed pair touches with probability $\pi d_0^2/A$, and $0.057\,\pi d_0^2/(2\ \mathrm s)\simeq0.2\ \mathrm{nm^2/s}=K$. The result was $N/n_0=0.356$, against 0.357 from the formula. A single run of this size scatters by about 0.006, so the agreement is established only to about 2%.

In the other case every detected contact led to merging. For equal mobilities $D_r=2D$; setting the logarithm to one gives the order-of-magnitude choice $D=K/(4\pi)=0.016\ \mathrm{nm^2/s}$. This $D$ was the same for all sizes, while contact distances grew with the islands. Four boxes of 600 particles gave a final density of $(2.53\pm0.03)\times10^{11}\ \mathrm{cm^{-2}}$, 42% above the formula. The errors here are standard errors over the four boxes.

The effective kernel was $(1.23\pm0.05)\times10^{-15}\ \mathrm{cm^2/s}$ in the first half of the hold and $(0.95\pm0.03)\times10^{-15}\ \mathrm{cm^2/s}$ in the second. The fall of 23% shows that one constant $K$ does not describe this run. Depletion of nearby partners is a plausible cause, but the simulation does not isolate it. The 42% excess also contains the uncertainty in the choice of $D$. Moreover, contacts were examined only at intervals of 1 s, so brief contacts could be missed. Including the probability of a Brownian contact within each step raises both kernels by roughly 8% and lowers the final density by about $0.1\times10^{11}\ \mathrm{cm^{-2}}$, more than the standard error quoted; the fall between the two halves stays near 20%.

## Sources, losses and temperature

With a nucleation rate $J$ per area and a lifetime $\theta$ against dissolution of a single particle, the constant-kernel equation becomes

$$\frac{dN}{dt}=J-\frac K2N^2-\frac N\theta .$$

Without dissolution, a constant $J$ leads to the steady density $\sqrt{2J/K}$, at which nucleation balances aggregation. At the final density of the example, the balancing rate is $3.2\times10^7\ \mathrm{cm^{-2}\,s^{-1}}$. Nucleation can be neglected throughout the hold only if $J$ is well below this value. Dissolution equals aggregation when $\theta=2/(KN)$, which is 2000 s at the start and 5600 s at the end. Its neglect throughout requires $\theta\gg5600$ s.

For a thermally activated kernel, $K\propto\exp(-E/k_BT)$. With an assumed $E=1$ eV, raising the hold from 573 to 583 K multiplies $K$ by 1.42. At fixed $n_0$ and $t$, the final density becomes $1.41\times10^{11}\ \mathrm{cm^{-2}}$, 21% lower.

## Relation to metal islands on oxides

The density, diameter and temperature are rough model inputs for small metal islands on an oxide. The kernel is a model input, chosen so that aggregation is appreciable; it is not a measured value. The one-hour hold is likewise chosen for illustration. On a real surface the mobility may depend on size; in the two models above, without growth, this raises the final density by 15 to 24%. If every contact also leads to merging, the kernel can drift during the hold. A kernel fitted to one interval should then be checked on a second interval before it is used for extrapolation. A falling slope of $1/N$ against time does not identify the cause, since falling mobility and diffusion-limited encounters can both produce it. Real islands can also lose density by exchange of atoms (Ostwald ripening), in which small islands shrink and vanish without meeting; the pair-merging model does not describe this, and counts alone do not exclude it. The values behind these comparisons are listed in the numerical output.

## Calculated quantities

```
Initial density n0: 5e+11 cm^-2
Kernel K: 2e-15 cm^2/s
Hold time: 3600 s
Initial base diameter: 1.5 nm
Hold temperature: 573.15 K
tau = K n0 t/2: 1.8
Final density, formula: 1.786e+11 cm^-2
Final density, formula: 0.001786 nm^-2
Final fraction N/n0, formula: 0.357143
N/n0, population balance, equal start: 0.357143
N/n0, population balance, mixed start: 0.357143
N/n0, population balance, with growth: 0.357143
Units added per surviving particle: 5
Halving time: 2000 s
Late limit 2/(K t) at end of hold: 2.778e+11 cm^-2
Mean size at end: 2.8 initial units
Share of particles with k=1 at end: 0.3571
Share of particles with k=2 at end: 0.2296
Share of particles with k=3 at end: 0.1476
Mean base diameter at end: 1.995 nm
Coverage at start: 0.884 %
Coverage at end: 0.592 %
Finite patch of 100, mean N/n0: 0.36034
Finite patch of 200, mean N/n0: 0.35874
Finite patch of 200, relative scatter: 6.65 %
Slow-merging simulation, N/n0: 0.3560
Slow-merging simulation, starting count: 3000
Final density, mobility k^(-2/3): 2.048e+11 cm^-2
Same with growth: 2.669e+11 cm^-2
Final density, mobility k^(-4/3): 2.21e+11 cm^-2
Diffusivity in contact-merging simulation: 0.01592 nm^2/s
Its time step: 1 s
Its rms jump per coordinate: 0.178 nm
Its number of boxes: 4
Its starting count per box: 600
Its final density: 2.53e+11 cm^-2
Standard error of that density: 2.9e+09 cm^-2
Its effective K, first half: 1.23e-15 cm^2/s
Standard error of K, first half: 5.1e-17 cm^2/s
Its effective K, second half: 9.47e-16 cm^2/s
Standard error of K, second half: 3.3e-17 cm^2/s
Assumed activation energy of K: 1 eV
Factor on K for 10 K hotter: 1.415
Final density for 10 K hotter: 1.41e+11 cm^-2
Aggregation loss rate at start: 2.5e+08 cm^-2 s^-1
Nucleation rate balancing loss at end: 3.189e+07 cm^-2 s^-1
Dissolution lifetime rivalling loss at start: 2000 s
Dissolution lifetime rivalling loss at end: 5600 s
```
